\section*{Current sharing between two self-heated bipolar fingers at fixed total current}

\section*{The circuit}

Two identical bipolar transistor fingers have a common base node and a common collector node. Each emitter reaches a common node through its own ballast resistor $R_E$. An external source forces the total current $2I$, so $I$ is the mean current per finger. The fingers carry $I_1$ and $I_2$. Base current and base resistance are neglected at first, so emitter and collector currents are equal.

Each finger has one uniform temperature and dissipates $P_k=VI_k$, where $V$ is its fixed collector-emitter voltage. One watt in a finger heats that finger by $R_s$ and the other by $R_m<R_s$, both constant. The base plate is at $T_0$. The junction voltage $V_j$ follows the transport law
\begin{equation}
I=I_r\left(\frac{T}{T_0}\right)^{\gamma}\exp\left\{\frac{q}{k}\left[\frac{V_j-V_g}{T}-\frac{V_r-V_g}{T_0}\right]\right\},
\label{law}
\end{equation}
where $V_g$ is the extrapolated gap voltage and $V_r$ is the junction voltage at current $I_r$ and temperature $T_0$.

The example is a GaAs heterojunction power transistor with rough parameters: $V=5$ V, $R_s=1000$ K/W, $R_m=200$ K/W, $R_E=1\ \Omega$, $T_0=300$ K, $V_g=1.52$ V, $\gamma=3$, and $V_r=1.30$ V at $I_r=10$ mA. We write $\Delta R=R_s-R_m$ and $\Sigma R=R_s+R_m$.

\section*{(a) The junction}

\textbf{Question.} How does $V_j$ respond to current at fixed temperature, and to temperature at fixed current?

\textbf{Solution.} Taking the logarithm of (\ref{law}) and solving for $V_j$ gives
\begin{equation}
V_j=V_g+T\left[\frac{V_r-V_g}{T_0}+\frac kq\ln\frac I{I_r}-\frac{\gamma k}{q}\ln\frac T{T_0}\right].
\label{vj}
\end{equation}
The current derivative is the isothermal junction resistance
\begin{equation}
r_e=\left(\frac{\partial V_j}{\partial I}\right)_T=\frac{kT}{qI}.
\end{equation}
In the temperature derivative, the prefactor $T$ contributes the square bracket, which equals $(V_j-V_g)/T$. The last logarithm contributes $-\gamma k/q$. With a minus sign in the definition, so that the coefficient is positive,
\begin{equation}
\phi=-\left(\frac{\partial V_j}{\partial T}\right)_I=\frac{V_g-V_j}{T}+\frac{\gamma k}{q}.
\label{phi}
\end{equation}
At 10 mA and 300 K this is $0.22\ \mathrm V/300\ \mathrm K+3(0.0862\ \mathrm{mV/K})=0.992$ mV/K. A hotter finger needs less voltage for the same current.

\section*{(b) The temperatures}

\textbf{Question.} Which part of the heating depends on how the current divides?

\textbf{Solution.} In the steady state,
\begin{equation}
T_1=T_0+V(R_sI_1+R_mI_2),\qquad T_2=T_0+V(R_mI_1+R_sI_2).
\end{equation}
Half the sum and the difference are
\begin{align}
T&\equiv\tfrac12(T_1+T_2)=T_0+V\,\Sigma R\,I,\label{mean}\\
T_1-T_2&=V\,\Delta R\,(I_1-I_2).\label{diff}
\end{align}
The mean temperature does not depend on the division, because a fixed total current at fixed $V$ means a fixed total power. Mutual heating raises both fingers and reduces their difference.

\section*{(c) A small imbalance}

\textbf{Question.} When can a small unequal division satisfy the circuit equations?

\textbf{Solution.} The two branches between the common base and emitter nodes have the same voltage:
\begin{equation}
V_j(I_1,T_1)+R_EI_1=V_j(I_2,T_2)+R_EI_2.
\label{equal}
\end{equation}
To first order about the equal state,
\begin{equation}
(r_e+R_E)(I_1-I_2)-\phi(T_1-T_2)=0.
\label{elec}
\end{equation}
Inserting (\ref{diff}) gives
\begin{equation}
M\,(I_1-I_2)=0,\qquad M=r_e+R_E-\phi V\Delta R .
\label{M}
\end{equation}
To first order, an imbalance is possible only at $M=0$; part (f) treats the higher orders. The thermal feedback $\phi V\Delta R$ is a resistance: volts per kelvin, times kelvins per watt, times watts per ampere. The differential resistance $r_e$ is the one at constant temperature. The slope of a measured steady curve already contains heating, and using it here would count the feedback twice.

\section*{(d) Which side is unstable}

\textbf{Question.} On which side of $M=0$ does a disturbance grow? Does the answer depend on the heat capacities?

\textbf{Solution.} Take first one heat capacity $C$ per finger, and let $\delta=T_1-T_2$. The thermal resistance matrix multiplies the antisymmetric vector $(1,-1)$ by $\Delta R$, so its inverse divides that vector by $\Delta R$. The heat balance of the difference is therefore
\begin{equation}
C\frac{d\delta}{dt}=V(I_1-I_2)-\frac{\delta}{\Delta R}.
\end{equation}
The electrical response is taken as instantaneous, so (\ref{elec}) gives $I_1-I_2=\phi\delta/(r_e+R_E)$ at each moment. With $\tau=C\Delta R$,
\begin{equation}
\tau\frac{d\delta}{dt}=(g-1)\,\delta,\qquad g=\frac{\phi V\Delta R}{r_e+R_E}.
\label{growth}
\end{equation}
The disturbance grows if $g>1$, which is the same as $M<0$. The mean temperature has no such feedback, since the total power is fixed.

Now let the heat flow through any mirror-symmetric network with a symmetric, positive definite conductance matrix $G$ and a positive diagonal capacity matrix $C$. An imbalance puts heat $p=V(I_1-I_2)/2$ into finger 1 and $-p$ into finger 2. Let $b$ have entries $1$ and $-1$ at the fingers and zero elsewhere. For time dependence $e^{st}$ the node temperatures are $(sC+G)^{-1}b\,p$, and $\delta$ is their product with $b$. Expanding in the orthonormal eigenvectors $w_n$ of $C^{-1/2}GC^{-1/2}$, with eigenvalues $1/\tau_n$, gives
\begin{equation}
\delta=Z(s)V(I_1-I_2),\qquad Z(s)=\sum_n\frac{R_n}{1+s\tau_n},\qquad
R_n=\frac{\tau_n}{2}\left(w_n^{T}C^{-1/2}b\right)^2\ge0 .
\end{equation}
The static limit is $Z(0)=\sum_nR_n=\Delta R$. Closing the loop with (\ref{elec}) requires $gZ(s)/\Delta R=1$. For real $s>0$, $Z$ falls steadily from $\Delta R$ to zero, so a growing solution exists if $g>1$. For any $s$ with non-negative real part, $|1+s\tau_n|\ge1$ and hence $|Z|\le\Delta R$, so there is none if $g<1$. In this class of networks the heat capacities set the speed of growth but not the threshold. Equal sharing is thus unstable when
\begin{equation}
\boxed{\;\phi V(R_s-R_m)>\frac{kT}{qI}+R_E\;}
\label{result}
\end{equation}
and linearly stable when the inequality is reversed.

As a test, a chain of nine thermal nodes with unequal capacities, $R_s=1000$ K/W and $R_m=61.5$ K/W, was given the same $V$ and $R_E$. Its largest growth rate changes sign at 7.459 mA per finger, and (\ref{result}) gives 7.459 mA.

\section*{(e) The threshold current}

\textbf{Question.} At what current does the example stop sharing equally?

\textbf{Solution.} By (\ref{mean}), $r_e=kT_0/(qI)+(k/q)V\Sigma R$. Setting $M=0$ and solving for $I$ gives
\begin{equation}
I_c=\frac{kT_0/q}{\phi V\Delta R-R_E-(k/q)V\Sigma R},
\label{ic}
\end{equation}
with $\phi$ taken at the threshold itself. The last term in the denominator is the increase of $r_e$ by common heating, here $0.517\ \Omega$. With the 300 K value of $\phi$,
\[
I_c\approx\frac{25.85\ \mathrm{mV}}{(3.967-1-0.517)\ \Omega}=10.55\ \mathrm{mA}.
\]
The self-consistent solution has $T=358.7$ K and $\phi=1.040$ mV/K, so
\[
I_c=\frac{25.85\ \mathrm{mV}}{(4.160-1-0.517)\ \Omega}=9.78\ \mathrm{mA}
\]
per finger, or 19.56 mA in total. There the feedback of $4.160\ \Omega$ balances $r_e=3.160\ \Omega$ plus the ballast.

It remains to show that the unstable side is the side of larger current. From (\ref{vj}) and (\ref{phi}),
\begin{equation}
\phi=\frac{V_g-V_r}{T_0}-\frac kq\ln\frac I{I_r}+\frac{\gamma k}{q}\left(1+\ln\frac T{T_0}\right).
\end{equation}
Differentiating $M$ along the equal state, with $dT/dI=V\Sigma R$,
\begin{equation}
\frac{dM}{dI}=-\frac{k}{qI^2}\left[T_0-V\Delta R\,I+\gamma V\Delta R\,I\,\frac{V\Sigma R\,I}{T}\right].
\end{equation}
This is negative as long as $V\Delta R\,I<T_0$. In the example $V\Delta R=4$ K/mA, so $M$ falls with current up to at least 75 mA and crosses zero once in that range.

\section*{(f) Beyond the threshold}

\textbf{Question.} Does the current jump to a very unequal division or depart from equality continuously? Can an unequal state exist below threshold?

\textbf{Solution.} Write $I_{1,2}=I(1\pm x)$. By (\ref{diff}), $T_{1,2}=T(1\pm ux)$ with $u=V\Delta R\,I/T$. Let $D(x)$ be the left side of (\ref{equal}) minus the right side. Let $L=-(q/k)(V_g-V_j)/T$, evaluated in the equal state. Then (\ref{vj}) becomes
\begin{equation}
V_{j1,2}=V_g+\frac{kT}{q}(1\pm ux)\left[L+\ln(1\pm x)-\gamma\ln(1\pm ux)\right].
\end{equation}
The two logarithmic terms enter the difference through
\begin{align}
(1+ux)\ln(1+x)-(1-ux)\ln(1-x)&=\ln\frac{1+x}{1-x}+ux\ln(1-x^2)\nonumber\\
&=2x+\sum_{m\ge1}\left(\frac{2}{2m+1}-\frac um\right)x^{2m+1},
\end{align}
and, with $h=ux$,
\begin{equation}
(1+h)\ln(1+h)-(1-h)\ln(1-h)=2h-\sum_{m\ge1}\frac{h^{2m+1}}{m(2m+1)}.
\end{equation}
The terms linear in $x$, including the ballast, are
\[
2x\left[\frac{kT}{q}(1+uL-\gamma u)+R_EI\right]=2x\left[\frac{kT}{q}-\phi V\Delta R\,I+R_EI\right]=2IMx .
\]
Hence
\begin{equation}
D(x)=2IMx+\frac{kT}{q}\sum_{m\ge1}c_mx^{2m+1},\qquad
c_m=\frac2{2m+1}-\frac um+\frac{\gamma u^{2m+1}}{m(2m+1)} .
\label{D}
\end{equation}
For $\gamma\ge0$ and $u\le2/3$ every $c_m$ is non-negative, because $u\le2m/(2m+1)$ for all $m\ge1$. From $m=2$ on they are positive, so $D/x$ rises strictly with $x>0$. As $x\to1$ the cold finger's logarithm drives $D$ to $+\infty$. Within this model, then, no unequal state exists for $M\ge0$, and one mirror pair $\pm x$ exists for $M<0$. At the example's threshold $u=0.109$, well inside the condition.

Just above threshold the cubic term suffices:
\begin{equation}
x^2\simeq\frac{-2IM}{(kT/q)\left(\frac23-u+\frac13\gamma u^3\right)} .
\end{equation}
Since $M$ falls linearly through zero, the split starts continuously, as the square root of the excess current. At $1.005I_c$ this law gives $x=0.1182$, and the full equation gives $0.1177$. Half a percent of excess current already shifts 12\% of the mean current from one finger to the other.

With one heat capacity per finger the split state is also stable. Once the mean temperature has settled, $\delta$ is the one remaining variable. It grows from small positive values when $g>1$. It falls when $\delta>2V\Delta R\,I$, since $I_1-I_2$ cannot exceed $2I$. The single equilibrium in between therefore attracts it.

At $1.2I_c$, or 11.74 mA mean current, the full solution is $x=0.639$. The fingers carry 19.24 and 4.24 mA at 400.4 and 340.4 K. The 15.0 mA difference times 4 K/mA gives the 60 K, while the mean stays at 370.4 K.

\section*{(g) Ballast, spacing, mismatch and drive}

\textbf{Question.} What ballast restores sharing at $1.2I_c$? How do thermal coupling, a small mismatch and a forced base voltage alter the behaviour?

\textbf{Solution.} At a given current, $M>0$ requires $R_E>\phi V\Delta R-r_e$. At 11.74 mA this is $1.411\ \Omega$ in place of $1\ \Omega$. With no ballast the threshold is 6.97 mA.

If the thermal coupling is removed while $R_s$ is held at 1000 K/W, the threshold falls from 9.78 to 6.74 mA. Coupling helps sharing although it makes both fingers hotter. In a real layout, moving fingers together may also change $R_s$, which this comparison excludes.

If finger 1 needs a voltage smaller by $v$ at equal current and temperature, (\ref{M}) becomes $M(I_1-I_2)=v$. At $0.9I_c$, or 8.80 mA per finger, $M=0.274\ \Omega$. A mismatch of 0.2 mV then gives $0.2/0.274=0.73$ mA, and the full equations give 0.725 mA. Since $M=(1-g)(r_e+R_E)$ and $g=0.938$, heating amplifies the imbalance by $1/(1-g)\approx16$. When the current is raised slowly from a small value, slightly unequal fingers thus show no sharp onset: their currents separate noticeably before $I_c$.

With forced base voltage the total power is free. The equal state then has
\begin{equation}
\frac{d}{dI}(V_j+R_EI)=r_e+R_E-\phi V\Sigma R .
\end{equation}
The argument of part (d), applied to the mean temperature with $\Sigma R$ in place of $\Delta R$, shows that both fingers run away together once this slope is negative. That happens at 5.25 mA per finger, before the sharing threshold, because $\Sigma R>\Delta R$. Forcing the total current removes this common instability but leaves the differential one.

\section*{(h) Neglected effects}

\textbf{Question.} Which neglected effects matter for a GaAs power transistor?

\textbf{Solution.} The example's values are rough and describe no particular device. The threshold is sensitive to the difference $V_g-V_r$: with $V_r$ held at 1.30 V, taking $V_g$ as 1.48 or 1.56 V instead of 1.52 V moves it from 9.78 mA to 12.48 or 8.05 mA. The value 1.52 V is the gap of GaAs at 0 K. A linear extrapolation from 300--400 K gives about 1.56 V for pure GaAs, while heavy base doping lowers the gap. The exponent $\gamma$ is equally rough: taking it as 2 or 4 instead of 3 moves the threshold to 11.78 or 8.42 mA. The law (\ref{law}) also assumes an ideality factor of one. Dividing its exponent by $n=1.1$ or $1.2$, with the other parameters held, raises the threshold to 10.53 or 11.25 mA. A prediction for a real device therefore needs a measured $\phi$ and a measured ideality factor. In a real one the thermal resistances depend strongly on layout and substrate thickness. The assumption that fails most among those sized here is constant thermal conductivity. If it falls as $T^{-m}$ and the material is homogeneous above a plate at $T_0$, the linear heat problem gives a fictitious temperature $\Theta$ with $d\Theta=(T/T_0)^{-m}dT$. Integration yields
\begin{equation}
T=T_0\left[1-(m-1)\frac{\Theta-T_0}{T_0}\right]^{-1/(m-1)} .
\end{equation}
The feedback is multiplied by $dT/d\Theta=(T/T_0)^m$. With $m=1.25$, and the stated thermal resistances taken as 300 K values, the threshold drops to 7.33 mA, 25\% below the constant-conductivity result. The ballast needed at 11.74 mA doubles, from 1.41 to $2.83\ \Omega$, so the value in part (g) would be too small. In the example, solving the two-finger equations with this conductivity law still gives a continuous onset.

The other corrections, each applied alone with rough values, are smaller. A base resistance of $10\ \Omega$ with a current gain of 60 acts as $10/60=0.17\ \Omega$ of extra ballast and raises the threshold by 7\%. Subtracting the ballast drop from the finger voltage raises it by 0.6\%. Carrier degeneracy adds about 1.5\% to $r_e$. Base current adds 0.4\% to the heat, and avalanche multiplication adds 0.2\% to the current. At $1.2I_c$ the hot finger carries 24 kA/cm$^2$, below the base push-out density of 44 kA/cm$^2$ estimated for a carrier velocity of $8\times10^6$ cm/s. This limit is proportional to the velocity, which is lower in a hot finger, so the real margin is smaller.

Other omissions are not sized. For example, a long finger can form a hot spot within itself, which a single temperature cannot describe. The current gain also varies with temperature, so a circuit that forces the base current instead of the total current needs a separate analysis. The numerical check give the device values used for these estimates. They do not include the changes of $V_g$, $\gamma$ and $n$, the gap extrapolation, or the ballast and the onset under the temperature-dependent conductivity.

\section*{Computed results}
\begin{verbatim}
Collector-emitter voltage: 5.0 V; base plate: 300 K
Thermal resistance self, mutual: 1000, 200 K/W
Emitter ballast per finger: 1.00 ohm
Gap voltage: 1.52 V; temperature power gamma: 3
Junction voltage at 10 mA and 300 K: 1.30 V
phi at 10 mA and 300 K: 0.992 mV/K
First estimate of threshold current per finger: 10.55 mA
Threshold current per finger: 9.78 mA; total 19.56 mA
Threshold from unequal branch: 9.78 mA
Finger temperature at threshold: 358.7 K
phi at threshold: 1.040 mV/K
Junction resistance at threshold: 3.160 ohm
Thermal feedback at threshold: 4.160 ohm
Common-heating term (k/q)V(Rs+Rm): 0.517 ohm
Ratio u at threshold: 0.109
Random circuits with equal, split outcome: 301, 91
Split x at 1.005 threshold, full and square-root law: 0.1177, 0.1182
Mean current at 1.2 threshold: 11.74 mA; split x: 0.639
Hot and cold finger currents: 19.24, 4.24 mA
Hot, cold, mean temperatures: 400.4, 340.4, 370.4 K
Loop gain at 0.9 and 1.2 threshold: 0.938, 1.110
Ballast needed at 1.2 threshold: 1.411 ohm
Threshold without ballast: 6.97 mA
Threshold without mutual heating: 6.74 mA
Common-mode limit at forced base voltage: 5.25 mA
Network Rs, Rm: 1000, 61.5 K/W
Network threshold, formula and growth: 7.459, 7.459 mA
Mismatch 0.2 mV at 0.9 threshold (8.80 mA per finger):
  margin 0.274 ohm
  current difference, linear and full: 0.729, 0.725 mA
Threshold with conductivity as T^-1.25: 7.33 mA (-25.1 %)
Threshold with base resistance 10 ohm, gain 60: 10.49 mA (+7.2 %)
Threshold with ballast drop in the power: 9.84 mA (+0.6 %)
Base width 80 nm, electron diffusivity 25 cm2/s
Degeneracy correction to junction resistance: 1.52 %
Base-current heat relative to collector heat: 0.41 %
Avalanche excess current (breakdown 25 V, power 4): 0.16 %
Emitter area: 80 um2; hot-finger density: 24.1 kA/cm2
Collector doping 2.0e+16 cm-3, width 700 nm, velocity 8.0e+06 cm/s
Base push-out density: 44.3 kA/cm2
\end{verbatim}
